# Applying the inverse ultrasoft overlap with a projector-sized matrix

## What the setting controls

A calculation with ultrasoft pseudopotentials can be well converged in its plane-wave basis and still give wrong energies because the inverse overlap operator was built from the wrong small matrix. In the silicon-like model treated below, raising the cutoff from 200 to 400 eV changes none of the four lowest levels by more than about 2 meV. Replacing the projector overlaps of the 200 eV basis by their full-space values, inside the inverse only, moves all four, the lowest by as much as 68 meV.

The setting concerned is the treatment of $S^{-1}$ in methods that form $S^{-1}H$. With fixed atoms, time propagation is an example: $i\hbar S\,\dot c=Hc$ becomes $\dot c=-(i/\hbar)S^{-1}Hc$. An eigensolver that applies $H$ and $S$ but never $S^{-1}$ is unaffected. A method that uses the inverse only to generate a subspace, and then diagonalizes the true $H$ and $S$ within it, is affected far less: in the model below the 68 meV falls to about 0.3 meV. The choices are an inverse exact for the basis in use, an inverse with simplified or old projector overlaps, or an iterative solution.

## The overlap in a finite basis

Ultrasoft pseudo-wavefunctions need not have the correct norm inside the atomic spheres. The difference, which can have either sign, is supplied by augmentation charges $Q_{ij}$ multiplying projectors $\beta_i$, so stationary states obey $Hx=ESx$ with

$$S=1+\sum_{ij}|\beta_i\rangle Q_{ij}\langle\beta_j| .$$

At one k-point, take $N$ plane waves $e^{i\mathbf q\cdot\mathbf r}/\sqrt\Omega$, where $\mathbf q=\mathbf k+\mathbf G$ and $\Omega$ is the cell volume. They are orthonormal over the cell. Let $B$ be the $N\times M$ matrix of coefficients $\langle\mathbf q|\beta_i\rangle$ for the $M$ projectors of all atoms. Then

$$S=1+BQB^\dagger,\qquad Q=Q^\dagger .$$

For an atom at $\boldsymbol\tau$, each projector is repeated in every cell $\mathbf R$ with the Bloch phase $e^{i\mathbf k\cdot\mathbf R}$. Shifting the integration variable by $\mathbf R$ gives a factor $e^{-i\mathbf q\cdot\mathbf R}=e^{-i\mathbf k\cdot\mathbf R}$, because $e^{-i\mathbf G\cdot\mathbf R}=1$. The phases cancel, and the cell integral over all images becomes an integral over all space for one projector:

$$\langle\mathbf q|\beta\rangle=\frac{e^{-i\mathbf q\cdot\boldsymbol\tau}}{\sqrt\Omega}\int e^{-i\mathbf q\cdot\mathbf s}f(s)Y_{lm}(\hat{\mathbf s})\,d^3s .$$

With real spherical harmonics,

$$e^{-i\mathbf q\cdot\mathbf s}=4\pi\sum_{l'm'}(-i)^{l'}j_{l'}(qs)Y_{l'm'}(\hat{\mathbf q})Y_{l'm'}(\hat{\mathbf s}),$$

and the angular integral keeps the term $l'm'=lm$:

$$\langle\mathbf q|\beta\rangle=\frac{4\pi}{\sqrt\Omega}(-i)^lY_{lm}(\hat{\mathbf q})e^{-i\mathbf q\cdot\boldsymbol\tau}\int_0^\infty s^2j_l(qs)f(s)\,ds .$$

## The exact inverse

Since $S$ differs from the identity only through the columns of $B$, try

$$S^{-1}=1-BXB^\dagger$$

with an unknown $M\times M$ matrix $X$. Define the Gram matrix $g=B^\dagger B$, whose elements are the projector overlaps summed over this basis. Multiplying out,

$$\begin{aligned}
S(1-BXB^\dagger)
&=1-BXB^\dagger+BQB^\dagger-BQ(B^\dagger B)XB^\dagger\\
&=1+B\,[\,Q-(1+Qg)X\,]\,B^\dagger .
\end{aligned}$$

The bracket vanishes if

$$X=(1+Qg)^{-1}Q .$$

This is the Woodbury identity in a form that does not need $Q^{-1}$. For a finite square matrix a right inverse is also the left inverse, so nothing further is required.

The matrix $X$ is Hermitian. From $(1+Qg)Q=Q(1+gQ)$ it follows, on multiplying by the inverses from the two sides, that $(1+Qg)^{-1}Q=Q(1+gQ)^{-1}$. The right-hand side is $X^\dagger$, because $Q$ and $g$ are Hermitian. If $Q^{-1}$ exists, then $1+Qg=Q(Q^{-1}+g)$ and $X=(Q^{-1}+g)^{-1}$. The first form also covers a singular $Q$ and linearly dependent projectors. With one charge row and column set to zero and two projectors made identical, it agreed with dense inversion to $6\times10^{-16}$ in every element.

To apply the inverse to a vector $v$:

1. Form $c=B^\dagger v$.
2. Form $d=Xc$.
3. Return $v-Bd$.

Applying $S$ follows the same pattern, with $Q$ in place of $X$ and a plus sign. Once $X$ is stored, $S^{-1}$ therefore costs as much as $S$ with a full matrix $Q$: $2NM+M^2$ complex multiplications.

## When the inverse exists

Consider the block matrix

$$\begin{pmatrix}1_N&-B\\ QB^\dagger&1_M\end{pmatrix}.$$

Eliminating its lower block gives the determinant $\det(1_N+BQB^\dagger)$. Eliminating its upper block gives $\det(1_M+QB^\dagger B)$. Hence

$$\det S=\det(1+Qg),$$

and the small system is singular if and only if $S$ is.

The same identity gives the spectrum. Put $\mu=\lambda-1$ and replace $Q$ by $-Q/\mu$. For $N\ge M$,

$$\det(\lambda-S)=\mu^N\det(1-BQB^\dagger/\mu)=\mu^{N-M}\det(\mu-Qg).$$

The eigenvalues of $S$ are thus $N-M$ ones together with $1+\kappa_i$, where $\kappa_i$ are the eigenvalues of $Qg$. They are real because $S$ is Hermitian.

Invertibility alone is not enough physically: the augmented norm $c^\dagger Sc$ must be positive, so every $1+\kappa_i$ must be positive. If this holds in the full space it holds in any finite basis, since a basis vector padded with zeros has the same norm. A negative eigenvalue of $S$ therefore points to the augmentation data or the implementation, not to a low cutoff.

## One projector, by hand

For a single projector with charge $Q_{11}$ and Gram element $g_{11}$, the matrix $X$ is the number

$$x=\frac{Q_{11}}{1+Q_{11}g_{11}} .$$

The first s projector of the example has $Q_{11}=-0.80$ and $g_{11}=0.996911$, so

$$x=\frac{-0.80}{1-0.797529}=-3.951 .$$

Along $\beta$, the overlap multiplies by $1+Q_{11}g_{11}=0.2025$ and the inverse by $1-xg_{11}=4.939$, which is the reciprocal. For weak augmentation $x\approx Q_{11}$. Using that approximation here would give $1+0.7975=1.80$ instead of 4.94. For a very large positive charge $x\to1/g_{11}$, and the inverse removes the component along $\beta$. At $Q_{11}g_{11}=-1$ the state $\beta$ has zero norm and no inverse exists.

For many projectors the weak-augmentation expansion is $X=Q-QgQ+QgQgQ-\dots$. For nonsingular $Q$ it converges only if all $|\kappa_i|<1$. Solving the small system has no such restriction.

## Which Gram matrix belongs in the inverse

The full-space overlaps $g^\infty_{ij}=\langle\beta_i|\beta_j\rangle$ are tempting. They can be computed once from radial integrals, and they vanish between atoms whose projector spheres do not overlap. But the algebra above requires $B^\dagger B$ with the same $B$ that appears in $S$.

Let $C$ hold the coefficients of the plane waves above the cutoff. Completeness gives

$$g^\infty=B^\dagger B+C^\dagger C,\qquad g^\infty-g=C^\dagger C .$$

The difference has no negative eigenvalues. Between two atoms with separate spheres $g^\infty$ is zero, so the corresponding block of $g$ is $-C_1^\dagger C_2$. Cutting off the plane waves spreads each projector beyond its sphere and creates an overlap that was absent in full space.

The inverse built from $g^\infty$ does have a meaning. In the full space the Woodbury formula holds with $g^\infty$, and restricting its result to the retained waves gives $1-BX^\infty B^\dagger$, where $X^\infty=(1+Qg^\infty)^{-1}Q$. To see what this block is, denote retained waves by $P$ and omitted waves by $O$, and solve the full system for a source $f$ in $P$:

$$S_{PP}u+S_{PO}w=f,\qquad S_{OP}u+S_{OO}w=0 .$$

The second equation gives $w=-S_{OO}^{-1}S_{OP}u$, and the first becomes

$$\left(S_{PP}-S_{PO}S_{OO}^{-1}S_{OP}\right)u=f .$$

The restricted full-space inverse is therefore the inverse of the bracket, not of $S_{PP}$. For a positive $S$ they agree only if $S_{PO}=BQC^\dagger$ vanishes. Used with a Hamiltonian restricted to $P$, this choice folds the omitted waves into the overlap but not into the Hamiltonian.

## The error of a simplified inverse

Let $\tilde g$ be any approximate Gram matrix, with $\tilde X=(1+Q\tilde g)^{-1}Q$ and $A=1-B\tilde XB^\dagger$. Insert $\tilde X$ into the product found earlier and write $Q=(1+Q\tilde g)\tilde X$:

$$R\equiv SA-1=B[Q-(1+Qg)\tilde X]B^\dagger=BQ(\tilde g-g)\tilde XB^\dagger .$$

The residual $R$ is first order in the Gram error. Its norm, here the largest singular value, is the largest possible relative error $|SAv-v|/|v|$.

The effect on energies follows by treating $A$ as the inverse of a modified overlap $\tilde S=A^{-1}$, assumed positive. Then $AHy=\tilde Ey$ means $Hy=\tilde E\tilde Sy$. Write $\tilde S=S+\delta S$, $\tilde E=E+\delta E$, $y=x+\delta x$, with $x^\dagger Sx=1$ and a nondegenerate level. Multiplying from the left by $x^\dagger$ and keeping first-order terms,

$$x^\dagger H\delta x=\delta E+E\,x^\dagger\delta S\,x+E\,x^\dagger S\,\delta x .$$

Since $x^\dagger H=E\,x^\dagger S$, the terms in $\delta x$ cancel. Also $SA=1+R$ gives $\tilde S=(1+R)^{-1}S$, so $\delta S\approx-RS$ and

$$\delta E\approx-E\,x^\dagger\delta S\,x\approx E\,x^\dagger RS\,x .$$

The error is proportional to $E$ itself. Shifting the energy zero by replacing $H$ with $H+aS$ changes it, although an exact treatment would shift every level by $a$. An energy error from a simplified inverse therefore has to be quoted together with the energy zero.

## A silicon-like example

The two-atom cell has a lattice constant of 0.543 nm, a cutoff of 200 eV and a k-point at fractions (0.1, 0.2, 0.3) of the reciprocal vectors. This gives $N=261$. Each atom carries two radial functions for s and two for each of the three p components, so $M=16$. They are proportional to $t^{l+2n}(1-t^2)^3$, with $t=r/r_c$ and $n=0,1$, normalized in full space, and vanish beyond $r_c=0.10$ nm. The bond length, 0.235 nm, exceeds $2r_c$, so the spheres are separate. The charges for each atom and angular component are

$$Q_s=\begin{pmatrix}-0.8&0.1\\0.1&0.3\end{pmatrix},\qquad
Q_p=\begin{pmatrix}1.2&0.1\\0.1&-0.2\end{pmatrix}.$$

The s part of the full-space spectrum can be estimated by hand. The two s functions overlap by 0.8189, so $Q_sg_s^\infty$ has trace $-0.8+0.3+2(0.1)(0.8189)=-0.336$ and determinant $(-0.25)(1-0.8189^2)=-0.0824$. Its eigenvalues are $-0.168\pm0.333$, and the lower one gives an eigenvalue of $S$ near 0.50. In the 200 eV basis the smallest eigenvalue is 0.519. The largest is 2.167, so one $\kappa_i$ equals 1.167 and the weak-augmentation series diverges. Scaling all charges by $1/(1-0.51908)=2.079$ would make $S$ singular.

The Woodbury inverse agrees with dense inversion to $6\times10^{-16}$ in every element. For the plane wave of longest wavelength both give the diagonal element 1.019815772703. One application needs $2(261)(16)+16^2=8608$ multiplications, against $261^2=68\,121$ for a stored dense inverse, a factor of 7.9.

The Hamiltonian contains the kinetic energy, a well $-V_0e^{-r^2/w^2}$ on each atom with $V_0=30$ eV and $w=0.1$ nm, and a nonlocal term $BDB^\dagger$. The diagonal strengths in $D$ are 4 and $-2$ eV for s, and $-3$ and 2 eV for p. The four lowest levels are $-10.51$, $-3.23$, 1.26 and 2.60 eV. With the exact inverse, all 261 eigenvalues of $S^{-1}H$ match those of $Hx=ESx$ within $3\times10^{-12}$ eV.

The simplified inverses behave as follows at the same 200 eV cutoff. The last column is the largest change among the four lowest levels, with the energy zero at the value each well approaches far from its atom. Raising all energies by 10 eV through $H+aS$ would change the first entry from 68 to 111 meV. The largest change then belongs to the fourth level, while that of the lowest level, now close to zero energy, falls to 3 meV.

| Gram matrix used in $X$ | Norm of $R$ | Level change |
|---|---:|---:|
| Full-space $g^\infty$ | 0.044 | 68 meV |
| $g$ without off-site blocks | 0.0071 | 2.8 meV |
| $g$ from $\mathbf k=0$ | 0.015 | 8.9 meV |

The first residual is about 6 times the second, but the level change is 24 times as large. The norm describes the worst vector, whereas $\delta E$ samples $R$ in a particular state, so the two need not be proportional. The third row holds for the second atom placed at $(1,1,1)$ times a quarter of the lattice constant. Choosing another periodic image changes the Bloch phase of the off-site block, and images tried gave level changes from 3 to 12 meV.

The norm of $g-g^\infty$ falls from 0.11 at 200 eV to 0.031 at 400 eV and 0.0021 at 800 eV. The level change caused by $g^\infty$ falls faster, from 68 meV at 200 eV to 7.6 meV at 300 eV and 2.2 meV at 400 eV. The norm of the off-site block of $g$ falls from 0.010 at 200 eV to 0.0018 at 400 eV and $9\times10^{-5}$ at 800 eV. The inverse built from $g^\infty$ differs in norm by 0.048 from the true 200 eV inverse, but by only $1.2\times10^{-4}$ from the corresponding block of an 800 eV inverse. This is the behaviour expected of a restricted full-space inverse.

## How the model compares with silicon

The lattice constant is a model input chosen close to that of silicon. The charges, nonlocal strengths and wells are round model values, so neither the levels nor the 68 meV should be assigned to silicon. Real atoms also vibrate, with displacements of roughly 0.01 nm at room temperature. Moving one model atom by that distance along $x$, with everything rebuilt, shifts the four lowest levels by at most 27 meV. The direction matters: the same move along $z$ shifts two of them by about 0.20 eV, one up and one down, and a third by 0.11 eV. Keeping the old $X$ after the move along $x$ leaves a residual norm of 0.0035. Self-consistency and spin-orbit coupling are absent from the Hamiltonian; their effect on the levels was not calculated.

## Choosing the setting

**Use the exact small matrix when it fits.** Forming $g$ takes of order $NM^2$ operations and solving for $X$ of order $M^3$, once per k-point and geometry. Each application is cheaper than a stored dense inverse if $2NM+M^2<N^2$. All atoms must enter the same $g$, including the off-site blocks.

**Rebuild $X$ when its inputs change.** A new k-point or cell changes the vectors $\mathbf q$, and a new cutoff changes their set as soon as a plane wave enters or leaves it. Moving an atom at fixed cell, k-point and cutoff leaves its on-site block unchanged, because the phases $e^{\pm i\mathbf q\cdot\boldsymbol\tau}$ cancel there, but it changes the off-site blocks. If the projectors are evaluated approximately, for example on a real-space grid, $g$ must be formed from those same approximate projectors.

**Correct a simplified inverse if the exact one is too large.** To solve $Sy=f$, start from $y=Af$ and repeat $y\leftarrow y+A(f-Sy)$. The remainder $\rho=f-Sy$ then changes to $\rho-SA\rho=-R\rho$. It shrinks at every step if the norm of $R$ is below one. With $g^\infty$ in the example, the relative remainder is at most 0.044 at the start and at most $0.044^2\approx0.002$ after one correction. The simplified inverse then affects the speed of the solution, while the stopping criterion sets its accuracy.

**Measure the residual directly.** Apply the inverse and then $S$ to several random vectors, and compare with the originals. The exact construction should leave only rounding error; in the example the residual norm is $1.3\times10^{-15}$. In a similarly well-conditioned case, a remainder far above rounding error suggests a Gram matrix from another basis, k-point or geometry, or missing off-site blocks.

Random vectors understate the worst error. The matrix $R$ gives zero on any vector orthogonal to all projectors, so it has at most $M$ nonzero singular values. Averaged over random directions, $|Rv|^2/|v|^2$ is the sum of their squares divided by $N$. The root-mean-square remainder is therefore at most $\sqrt{M/N}$ times the norm of $R$, a factor of 0.25 in the example. Columns of $B$ are useful additional test vectors, because they lie entirely in the projector space.

## Computed results

```
lattice constant 0.543 nm, cell volume 0.04003 nm^3
bond length 0.2351 nm, projector radius 0.10 nm
k-point in reciprocal-cell fractions: [0.1 0.2 0.3]
cutoff 200 eV, plane waves N = 261, projectors M = 16
charges Q, s block: [[-0.8, 0.1], [0.1, 0.3]]  p block: [[1.2, 0.1], [0.1, -0.2]]
strengths D (eV), s: [[4.0, 0.0], [0.0, -2.0]]  p: [[-3.0, 0.0], [0.0, 2.0]]
local well: depth 30.0 eV, width 0.1 nm
full-space overlap of the two s radials: 0.81889
full-space overlap of the two p radials: 0.88852
projector coefficient, quadrature error: 4.2e-16
one projector: q = -0.80, g = 0.996911, x = -3.951178
one projector: largest inverse error 6.7e-16
full set: largest element error of inverse 5.6e-16
full set: residual norm |S S^-1 - 1| = 1.3e-15
diagonal element of S^-1, longest plane wave:
  direct   1.019815772703
  Woodbury 1.019815772703
ln det S: N x N 3.4500996753, M x M 3.4500996753
eigenvalues of S: min 0.51908, max 2.16711
condition number of S: 4.175
condition number of 1+Qg: 6.536
scale of Q at which S becomes singular: 2.0793
singular Q, dependent projectors: error 5.6e-16
multiplications per vector: Woodbury 8608, dense 68121
cutoff (eV) | norm of g - g_full | norm of off-site block
     200 | 1.135e-01 | 1.020e-02
     400 | 3.073e-02 | 1.838e-03
     800 | 2.134e-03 | 8.839e-05
    3200 | 1.783e-05 | 5.183e-08
g_full inverse: distance to 200 eV inverse 4.761e-02
g_full inverse: distance to 800 eV block   1.161e-04
residual norm with g_full: 4.364e-02
residual norm without off-site blocks: 7.093e-03
residual norm with X taken from k = 0: 1.544e-02
residual norm with old X, atom moved 0.01 nm: 3.489e-03
four lowest model levels (eV): [-10.50658  -3.2319    1.2605    2.5972 ]
S^-1 H against generalized problem, all levels: 2.4e-12 eV
largest change among the four lowest levels:
  using g_full: 67.5206 meV
  dropping off-site blocks: 2.7969 meV
  moving one atom by 0.01 nm: 27.370 meV
  raising cutoff to 400 eV: 2.188 meV
```
